# One Fermi level solves the charge-neutrality equation for dilute defects: verification in Python

```python
"""
Result under test: for dilute equilibrium defects, electrons and holes,
    rho(ef) = p - n + sum_i q_i c_i,   c_i = w_i exp(-(E_i + q_i ef)/kT),
falls strictly as the Fermi level ef rises, so rho = 0 has one root.
ef    : Fermi level above the valence edge (eV)
q_i   : defect charge in units of the elementary charge
E_i   : formation energy at ef = 0 (eV), atomic reservoirs fixed
w_i   : site density times degeneracy (cm^-3)
n, p  : electron and hole densities of parabolic bands (cm^-3)
chi   : -d rho / d ef (cm^-3 per eV)
The example uses round model parameters in the rough regime of hafnia.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import expit

KB = sc.k / sc.e                       # eV/K
GAP = 5.6                              # eV
MASS_E, MASS_H = 1.0, 2.0              # density-of-states masses / m_e
N_OX, N_HF = 5.6e22, 2.8e22            # site densities, cm^-3
T_ANNEAL, T_USE = 900.0, 300.0         # K
EPS_R = 25.0                           # static relative permittivity
FILM_NM = 10.0

# order: vacancy 0, +1, +2; dopant 0, -1
CHARGE = np.array([0.0, 1.0, 2.0, 0.0, -1.0])
ENERGY = np.array([3.0, -0.6, -4.4, 2.8, 3.3])
WEIGHT = np.array([N_OX, 2 * N_OX, N_OX, 2 * N_HF, N_HF])
MODEL = (CHARGE, ENERGY, WEIGHT)

# ---------- carriers: substitution E = kT t^2 and the trapezoid rule
T_NODES = np.linspace(0.0, 12.0, 601)
T_STEP = T_NODES[1] - T_NODES[0]


def fermi_half(eta):
    """Normalized Fermi-Dirac integral, equal to exp(eta) when dilute."""
    x = np.asarray(eta, float)[..., None] - T_NODES**2
    return 4 / np.sqrt(np.pi) * T_STEP * (T_NODES**2 * expit(x)).sum(-1)


def fermi_half_slope(eta):
    """Integral with f(1-f) in place of f."""
    x = np.asarray(eta, float)[..., None] - T_NODES**2
    integrand = T_NODES**2 * expit(x) * expit(-x)
    return 4 / np.sqrt(np.pi) * T_STEP * integrand.sum(-1)


def band_density(mass, temp):
    return 2e-6 * (mass * sc.m_e * sc.k * temp
                   / (2 * np.pi * sc.hbar**2))**1.5


def carriers(ef, temp):
    ef = np.asarray(ef, float)
    kt = KB * temp
    n = band_density(MASS_E, temp) * fermi_half((ef - GAP) / kt)
    p = band_density(MASS_H, temp) * fermi_half(-ef / kt)
    return n, p


def carrier_chi(ef, temp):
    ef = np.asarray(ef, float)
    kt = KB * temp
    return (band_density(MASS_E, temp) * fermi_half_slope((ef - GAP) / kt)
            + band_density(MASS_H, temp) * fermi_half_slope(-ef / kt)) / kt


def concentrations(ef, temp, model):
    q, energy, weight = model
    ef = np.asarray(ef, float)[..., None]
    return weight * np.exp(-(energy + q * ef) / (KB * temp))


def net_charge(ef, temp, model):
    n, p = carriers(ef, temp)
    return p - n + (model[0] * concentrations(ef, temp, model)).sum(-1)


def chi_formula(ef, temp, model):
    c = concentrations(ef, temp, model)
    return (model[0]**2 * c).sum(-1) / (KB * temp) + carrier_chi(ef, temp)


def root_of(function, low=0.5, high=5.4):
    """arcsinh keeps the sign and tames the exponential range."""
    return brentq(lambda x: float(np.arcsinh(function(x))), low, high,
                  xtol=1e-14, maxiter=500)


# ---------- test: carrier integrals against adaptive quadrature
def direct_integral(eta):
    value = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, 70,
                 epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return 2 / np.sqrt(np.pi) * value


for eta in (-4.0, 0.0, 3.0, 9.0):
    assert abs(fermi_half(eta) / direct_integral(eta) - 1) < 1e-6
    numeric = (direct_integral(eta + 0.01) - direct_integral(eta - 0.01)) / 0.02
    assert abs(fermi_half_slope(eta) / numeric - 1) < 1e-4

# ---------- test: site statistics by enumeration of a small lattice, kT = 1
SITE_Q = np.array([0.0, 0.0, 1.0, 2.0])      # first state is the host atom
SITE_G = np.array([1.0, 1.0, 2.0, 1.0])
STATES = np.array(list(itertools.product(range(4), repeat=5)))


def enumerated_charge(u, site_energy):
    total_q = SITE_Q[STATES].sum(1)
    total_e = site_energy[STATES].sum(1)
    boltz = SITE_G[STATES].prod(1) * np.exp(-total_e - total_q * u)
    return (total_q * boltz).sum() / boltz.sum() / 5


dense = np.array([0.0, 0.5, 0.8, 1.5])
for u in (-1.0, 0.0, 0.7):
    w = SITE_G * np.exp(-dense - SITE_Q * u)
    prob = w / w.sum()
    mean = prob @ SITE_Q
    variance = prob @ SITE_Q**2 - mean**2
    assert abs(enumerated_charge(u, dense) - mean) < 1e-12
    numeric = (enumerated_charge(u + 1e-4, dense)
               - enumerated_charge(u - 1e-4, dense)) / 2e-4
    assert abs(numeric + variance) < 1e-6
sparse = dense + np.array([0.0, 9.0, 9.0, 9.0])
w_sparse = (SITE_G * np.exp(-sparse))[1:]
dilute_charge = w_sparse @ SITE_Q[1:]
dilute_error = abs(enumerated_charge(0.0, sparse) / dilute_charge - 1)
assert dilute_error < 1.1 * w_sparse.sum()

# ---------- test: monotonic charge, one root and slope for random defects
rng = np.random.default_rng(7)
scan = np.linspace(-0.5, GAP + 0.5, 401)
random_sets = 60
for _ in range(random_sets):
    size = rng.integers(1, 7)
    q = rng.integers(-4, 5, size).astype(float)
    energy = rng.uniform(-1.0, 3.0, size) - q * GAP / 2
    trial = (q, energy, np.full(size, N_OX))
    temp = rng.uniform(600, 1500)
    rho = net_charge(scan, temp, trial)
    assert np.all(np.diff(rho) < 0)
    assert np.count_nonzero(np.diff(np.sign(rho))) == 1
    for ef in rng.uniform(0.0, GAP, 3):
        numeric = (net_charge(ef - 1e-4, temp, trial)
                   - net_charge(ef + 1e-4, temp, trial)) / 2e-4
        assert abs(numeric / chi_formula(ef, temp, trial) - 1) < 1e-4

# ---------- example at the anneal temperature
kt = KB * T_ANNEAL
ef_main = root_of(lambda x: net_charge(x, T_ANNEAL, MODEL))
c_main = concentrations(ef_main, T_ANNEAL, MODEL)
n_main, p_main = carriers(ef_main, T_ANNEAL)
chi_main = chi_formula(ef_main, T_ANNEAL, MODEL)
ef_closed = (ENERGY[4] - ENERGY[2] + kt * np.log(2 * N_OX / N_HF)) / 3
assert abs(ef_main - ef_closed) < 1e-6
assert np.all(ENERGY + CHARGE * ef_main > 0)

# ---------- screening length, tested by a nonlinear Poisson solution
eps = EPS_R * sc.epsilon_0
length = np.sqrt(eps / (sc.e * chi_main * 1e6))       # m
half_width = FILM_NM * 1e-9 / 2 / length
small_volt = 1e-5


def poisson(x, y):
    local = net_charge(ef_main + small_volt * y[0], T_ANNEAL, MODEL) * 1e6
    return np.vstack([y[1], -sc.e * local * length**2 / (eps * small_volt)])


mesh = np.linspace(-half_width, half_width, 61)
film = solve_bvp(poisson, lambda a, b: np.array([a[0] - 1, b[0] - 1]),
                 mesh, np.vstack([np.ones(61), np.zeros(61)]), tol=1e-6)
assert film.success
middle = 1 / np.cosh(half_width)
assert abs(film.sol(0.0)[0] - middle) < 1e-3
thick_nm = 2 * length * 1e9 * np.arccosh(100.0)

# ---------- sizes of neglected effects
def blocked_charge(ef):
    c = concentrations(ef, T_ANNEAL, MODEL)
    vac = c[:3] / (1 + c[:3].sum() / N_OX)
    dop = c[3:] / (1 + c[3:].sum() / N_HF)
    n, p = carriers(ef, T_ANNEAL)
    return p - n + CHARGE[:3] @ vac + CHARGE[3:] @ dop


ef_blocked = root_of(blocked_charge)
coulomb = sc.e / (4 * np.pi * eps) * 1e10             # eV angstrom
binding = 2 * coulomb / 2.2                         # neighbours at 2.2 angstrom
dopant_repulsion = coulomb / 3.5                    # dopants at 3.5 angstrom
pair_energy = ENERGY[4] + ENERGY[2] - binding
with_pairs = (np.append(CHARGE, 1.0), np.append(ENERGY, pair_energy),
              np.append(WEIGHT, 7 * N_HF))
ef_pairs = root_of(lambda x: net_charge(x, T_ANNEAL, with_pairs))
c_pairs = concentrations(ef_pairs, T_ANNEAL, with_pairs)
pair_share = c_pairs[5] / c_pairs[3:].sum()

dh_unit = sc.e / (8 * np.pi * eps * length)           # eV for |q| = 1
dh_model = (CHARGE, ENERGY - CHARGE**2 * dh_unit, WEIGHT)
ef_dh = root_of(lambda x: net_charge(x, T_ANNEAL, dh_model))
dh_factor = concentrations(ef_dh, T_ANNEAL, dh_model)[4] / c_main[4]

shifted_energy = ENERGY + 0.1 * np.array([1, 1, 1, 0, 0])
ef_shifted = root_of(lambda x: net_charge(
    x, T_ANNEAL, (CHARGE, shifted_energy, WEIGHT)))
predicted_shift = -0.1 * (CHARGE[:3] @ c_main[:3]) / (CHARGE**2 @ c_main)
assert abs(ef_shifted - ef_main - predicted_shift) < 1e-4
# one percent dopant, each pair of dopants balanced by one doubly charged vacancy
strength_percent = 3 * 0.01 * N_HF
length_percent = np.sqrt(eps * kt / (sc.e * strength_percent * 1e6))

# ---------- fixed dopant total with pair and two-dopant complex
DOPANT_TOTAL = 1e19
ATOMS = np.array([0, 0, 0, 1, 1, 1, 2])
triple_energy = 2 * ENERGY[4] + ENERGY[2] - 2 * binding + dopant_repulsion
COMPLEX = (np.append(with_pairs[0], 0.0),
           np.append(with_pairs[1], triple_energy),
           np.append(with_pairs[2], 4.5 * N_OX))


def fixed_total_concentrations(ef):
    bare = concentrations(ef, T_ANNEAL, COMPLEX)
    one = bare[..., ATOMS == 1].sum(-1)
    two = bare[..., ATOMS == 2].sum(-1)
    activity = 2 * DOPANT_TOTAL / (one + np.sqrt(one**2
                                                + 8 * two * DOPANT_TOTAL))
    return bare * np.asarray(activity)[..., None]**ATOMS


def fixed_total_charge(ef):
    n, p = carriers(ef, T_ANNEAL)
    return p - n + (COMPLEX[0] * fixed_total_concentrations(ef)).sum(-1)


assert np.all(np.diff(fixed_total_charge(np.linspace(1.0, 5.0, 401))) < 0)
for ef in (2.2, 2.5, 2.7, 3.0):
    c = fixed_total_concentrations(ef)
    assert abs(ATOMS @ c / DOPANT_TOTAL - 1) < 1e-12
    q = COMPLEX[0]
    projected = q**2 @ c - ((q * ATOMS) @ c)**2 / (ATOMS**2 @ c)
    formula = projected / kt + carrier_chi(ef, T_ANNEAL)
    numeric = (fixed_total_charge(ef - 1e-4)
               - fixed_total_charge(ef + 1e-4)) / 2e-4
    assert abs(numeric / formula - 1) < 1e-4
ef_fixed = root_of(fixed_total_charge, 1.0, 5.0)
c_fixed = fixed_total_concentrations(ef_fixed)
fixed_complex_share = (ATOMS[5:] @ c_fixed[5:]) / DOPANT_TOTAL

# ---------- frozen totals at the temperature of use
vac_total, dop_total = c_main[:3].sum(), c_main[3:].sum()
# equals 2*vac_total - dop_total, written without cancellation of large terms
excess = c_main[1] + 2 * c_main[0] - c_main[3] + n_main - p_main


def frozen_response(ef):
    c = concentrations(ef, T_USE, MODEL)
    vac = vac_total * c[..., :3] / c[..., :3].sum(-1, keepdims=True)
    dop = dop_total * c[..., 3:] / c[..., 3:].sum(-1, keepdims=True)
    n, p = carriers(ef, T_USE)
    return -vac[..., 1] - 2 * vac[..., 0] + dop[..., 0] + p - n


# outside this range saturated terms hide the small changes in rounding
assert np.all(np.diff(frozen_response(np.linspace(0.6, 3.9, 331))) < 0)
stray = 1e13
ef_cold = root_of(lambda x: frozen_response(x) + excess, 0.1, 5.5)
ef_stray = root_of(lambda x: frozen_response(x) + excess - stray, 0.1, 5.5)
chi_cold = (frozen_response(ef_cold - 1e-4)
            - frozen_response(ef_cold + 1e-4)) / 2e-4

# independent high-precision sum of full charges, without the rewriting above
mp.mp.dps = 50


def mp_parts(ef, temp):
    thermal = mp.mpf(KB) * temp
    c = [mp.mpf(float(w)) * mp.exp(-(mp.mpf(float(e)) + int(q) * ef) / thermal)
         for q, e, w in zip(*MODEL)]
    n = mp.mpf(float(band_density(MASS_E, temp))) * mp.exp((ef - GAP) / thermal)
    p = mp.mpf(float(band_density(MASS_H, temp))) * mp.exp(-ef / thermal)
    return c, n, p


def mp_anneal_charge(ef):
    c, n, p = mp_parts(ef, T_ANNEAL)
    return (c[1] + 2 * c[2] - c[4] + p - n) / mp.mpf(10)**18


mp_ef = mp.findroot(mp_anneal_charge, (mp.mpf(ef_main), mp.mpf(ef_main + 1e-6)))
mp_c = mp_parts(mp_ef, T_ANNEAL)[0]
mp_vac, mp_dop = sum(mp_c[:3]), sum(mp_c[3:])


def mp_cold_charge(ef, extra):
    c, n, p = mp_parts(mp.mpf(ef), T_USE)
    vac_charge = mp_vac * (c[1] + 2 * c[2]) / sum(c[:3])
    dop_charge = -mp_dop * c[4] / sum(c[3:])
    return vac_charge + dop_charge + p - n - extra


for ef, extra in ((ef_cold, 0), (ef_stray, stray)):
    assert mp_cold_charge(ef - 1e-6, extra) > 0 > mp_cold_charge(ef + 1e-6, extra)

# ---------- attraction between defects can destroy uniqueness (kT = 1)
# x: donor site fraction; exp(u - offset): fraction of mobile acceptors
# donors are site-blocked, but acceptors keep the dilute law even at fractions
# near 0.9; with acceptor sites blocked too, attraction 8 gives a single root
# and several roots need a stronger attraction
offset = 2.425


def level_from_fraction(x, attraction):
    return -offset + attraction * x - np.log(x / (1 - x))


def interacting_charge(x, attraction):
    return x - np.exp(level_from_fraction(x, attraction) - offset)


x_scan = np.linspace(1e-4, 1 - 1e-4, 20001)
interacting_roots = {}
for attraction in (0.0, 8.0):
    values = interacting_charge(x_scan, attraction)
    places = np.flatnonzero(np.diff(np.sign(values)))
    interacting_roots[attraction] = [
        level_from_fraction(brentq(interacting_charge, x_scan[i], x_scan[i + 1],
                                   args=(attraction,)), attraction)
        for i in places]
assert len(interacting_roots[0.0]) == 1
assert len(interacting_roots[8.0]) == 3
assert np.min(np.diff(np.sort(interacting_roots[8.0]))) > 0.01

# ---------- printed numbers
hartree = sc.physical_constants["Hartree energy in eV"][0]
print(f"Gap {GAP:.1f} eV; anneal {T_ANNEAL:.0f} K; kT {kt:.5f} eV")
print(f"Masses: electron {MASS_E:.1f}, hole {MASS_H:.1f} m_e")
print(f"Sites: oxygen {N_OX:.1e}, metal {N_HF:.1e} cm^-3")
print("Vacancy E at ef=0, q=0,+1,+2:", ENERGY[:3], "eV")
print("Dopant E at ef=0, q=0,-1:", ENERGY[3:], "eV")
print("Degeneracies: vacancy", WEIGHT[:3] / N_OX, "dopant", WEIGHT[3:] / N_HF)
print(f"Random defect sets, each with one root: {random_sets}")
for ef in (2.4, 2.5, 2.6, 2.7, 2.8):
    print(f"Net charge at {ef:.1f} eV: "
          f"{net_charge(ef, T_ANNEAL, MODEL):+.3e} e/cm^3")
print(f"Fermi level: {ef_main:.5f} eV = {ef_main / hartree:.6f} hartree")
print(f"Two-species closed form: {ef_closed:.5f} eV")
print("Formation energies at root:", np.round(ENERGY + CHARGE * ef_main, 4), "eV")
print(f"Vacancy 0, +1, +2: {c_main[0]:.3e}, {c_main[1]:.3e}, "
      f"{c_main[2]:.3e} cm^-3")
print(f"Dopant 0, -1: {c_main[3]:.3e}, {c_main[4]:.3e} cm^-3")
print(f"Electrons {n_main:.3e}, holes {p_main:.3e} cm^-3")
print(f"Slope chi: {chi_main:.3e} cm^-3/eV")
print(f"Conduction edge above Fermi level: {(GAP - ef_main) / kt:.1f} kT")
print(f"Site fractions: vacancy {vac_total / N_OX:.2e}, "
      f"dopant {dop_total / N_HF:.2e}")
print(f"Site-blocking shift: {1e3 * (ef_blocked - ef_main):+.5f} meV")
print(f"Relative permittivity: {EPS_R:.0f}")
print(f"Pair binding, continuum estimate at 2.2 angstrom: {binding:.3f} eV")
print(f"Pairing shift: {1e3 * (ef_pairs - ef_main):+.2f} meV")
print(f"Dopant share in pairs: {100 * pair_share:.1f} %")
print(f"Debye-Hueckel lowering, q=1 and 2: {1e3 * dh_unit:.2f}, "
      f"{4e3 * dh_unit:.2f} meV")
print(f"Its Fermi shift {1e3 * (ef_dh - ef_main):+.2f} meV; "
      f"dopant factor {dh_factor:.3f}")
print(f"Fermi shift for vacancy E +0.1 eV: {ef_shifted - ef_main:+.4f} eV")
print(f"Screening length: {length * 1e9:.3f} nm")
print(f"Film {FILM_NM:.0f} nm: surface potential left at middle "
      f"{100 * middle:.1f} %")
print(f"Thickness for 1 % left at middle: {thick_nm:.1f} nm")
print(f"Screening length at 1 % dopant: {length_percent * 1e9:.3f} nm")
print(f"Fixed dopant total: {DOPANT_TOTAL:.1e} cm^-3")
print(f"Fermi level, fixed total with complexes: {ef_fixed:.4f} eV")
print(f"Dopant share in complexes: {100 * fixed_complex_share:.1f} %")
print(f"Frozen totals: vacancy {vac_total:.3e}, dopant {dop_total:.3e} cm^-3")
print(f"Frozen excess 2V-A: {excess:.3e} cm^-3")
print(f"Fermi level, frozen at {T_USE:.0f} K: {ef_cold:.4f} eV")
print(f"Frozen slope chi there: {chi_cold:.3e} cm^-3/eV")
print(f"Added stray negative charge: {stray:.1e} e/cm^3 "
      f"= {1e6 * stray / dop_total:.2f} ppm of dopant")
print(f"Frozen Fermi level with stray charge: {ef_stray:.4f} eV")
print("Attraction 0 kT, root u/kT:", np.round(interacting_roots[0.0], 4))
print("Attraction 8 kT, roots u/kT:", np.round(interacting_roots[8.0], 4))
print("ALL CHECKS PASSED")
```

Running it gives:

```
Gap 5.6 eV; anneal 900 K; kT 0.07756 eV
Masses: electron 1.0, hole 2.0 m_e
Sites: oxygen 5.6e+22, metal 2.8e+22 cm^-3
Vacancy E at ef=0, q=0,+1,+2: [ 3.  -0.6 -4.4] eV
Dopant E at ef=0, q=0,-1: [2.8 3.3] eV
Degeneracies: vacancy [1. 2. 1.] dopant [2. 1.]
Random defect sets, each with one root: 60
Net charge at 2.4 eV: +6.444e+20 e/cm^3
Net charge at 2.5 eV: +4.798e+19 e/cm^3
Net charge at 2.6 eV: +3.427e+17 e/cm^3
Net charge at 2.7 eV: -1.195e+19 e/cm^3
Net charge at 2.8 eV: -4.437e+19 e/cm^3
Fermi level: 2.60251 eV = 0.095640 hartree
Two-species closed form: 2.60251 eV
Formation energies at root: [3.     2.0025 0.805  2.8    0.6975] eV
Vacancy 0, +1, +2: 8.891e+05, 6.850e+11, 1.739e+18 cm^-3
Dopant 0, -1: 1.172e+07, 3.478e+18 cm^-3
Electrons 2.138e+03, holes 9.849e+05 cm^-3
Slope chi: 1.345e+20 cm^-3/eV
Conduction edge above Fermi level: 38.6 kT
Site fractions: vacancy 3.11e-05, dopant 1.24e-04
Site-blocking shift: +0.00241 meV
Relative permittivity: 25
Pair binding, continuum estimate at 2.2 angstrom: 0.524 eV
Pairing shift: +4.66 meV
Dopant share in pairs: 14.2 %
Debye-Hueckel lowering, q=1 and 2: 8.99, 35.95 meV
Its Fermi shift +8.99 meV; dopant factor 1.261
Fermi shift for vacancy E +0.1 eV: -0.0333 eV
Screening length: 3.204 nm
Film 10 nm: surface potential left at middle 40.2 %
Thickness for 1 % left at middle: 34.0 nm
Screening length at 1 % dopant: 0.357 nm
Fixed dopant total: 1.0e+19 cm^-3
Fermi level, fixed total with complexes: 2.5853 eV
Dopant share in complexes: 23.7 %
Frozen totals: vacancy 1.739e+18, dopant 3.478e+18 cm^-3
Frozen excess 2V-A: 6.850e+11 cm^-3
Fermi level, frozen at 300 K: 3.4008 eV
Frozen slope chi there: 2.651e+13 cm^-3/eV
Added stray negative charge: 1.0e+13 e/cm^3 = 2.88 ppm of dopant
Frozen Fermi level with stray charge: 0.8496 eV
Attraction 0 kT, root u/kT: [-0.0442]
Attraction 8 kT, roots u/kT: [0.5093 1.8707 2.3611]
ALL CHECKS PASSED
```
